# Current-phase relation of a weak link between two Kitaev chains: a program that tests the result

```python
# Weak link between two Kitaev chains: result under test
#   bound excitation energy  eps(phi) = Gamma cos(phi/2),
#   Gamma = w (Delta/t) (4 t^2 - mu^2) / (t + Delta)^2
#   fixed junction parity P: I = -P (Gamma/2) sin(phi/2)          (period 4 pi)
#   equilibrium: I = (Gamma/2) sin(phi/2) tanh(eps/(2 kT))        (period 2 pi)
# t: hopping, Delta: pairing, mu: chemical potential, w: link hopping,
# phi: phase of right chain minus phase of left chain, kT: thermal energy.
# I is e times the electron flow from left to right; hbar = e = 1 in formulas.
# The many-body energies of the junction are P eps/2 with P = +1 or -1.
from functools import reduce
import numpy as np
from scipy import constants
from scipy.special import expit

HOP, DELTA, MU, LINK = 1.0e-3, 0.6e-3, 0.5e-3, 1.0e-4   # eV
SITES = 30                                            # per chain
KT_COLD, KT_WARM = 1.0e-5, 1.0e-4                     # eV
NANOAMP = constants.e**2 / constants.hbar * 1e9       # nA per eV
HARTREE = constants.physical_constants["Hartree energy in eV"][0]


def end_weight(mu, delta):
    """Derived squared amplitude of the end mode on the end site."""
    return delta / HOP * (4 * HOP**2 - mu**2) / (HOP + delta)**2


def junction(phase, link, sites=SITES, mu=MU, delta=DELTA):
    """Eigenpairs of the Nambu matrix, phases kept in the pairing terms."""
    total = 2 * sites
    single = -mu * np.eye(total, dtype=complex)
    pairing = np.zeros((total, total), dtype=complex)
    for first, phi in ((0, 0.0), (sites, phase)):
        for j in range(first, first + sites - 1):
            single[j, j + 1] = single[j + 1, j] = -HOP
            pairing[j + 1, j] = delta * np.exp(1j * phi)
            pairing[j, j + 1] = -delta * np.exp(1j * phi)
    single[sites - 1, sites] = single[sites, sites - 1] = -link
    return np.linalg.eigh(np.block([[single, pairing],
                                    [pairing.conj().T, -single.conj()]]))


def link_current(vectors, filling, link):
    """Expectation value of the electron flow operator of the link."""
    coherence = np.sum(vectors[SITES - 1].conj() * vectors[SITES] * filling)
    return 2 * link * coherence.imag


def parity_averaged_filling(energies):
    """Continuum in its ground state, the four end-mode levels half filled."""
    filling = (energies < 0).astype(float)
    middle = len(energies) // 2
    filling[middle - 2:middle + 2] = 0.5
    return filling


def continuum_current(phase, link):
    energies, vectors = junction(phase, link)
    return link_current(vectors, parity_averaged_filling(energies), link)


def equilibrium_current(phase, link, kt):
    energies, vectors = junction(phase, link)
    return link_current(vectors, expit(-energies / kt), link)


def equilibrium_formula(phase, gamma, kt):
    return gamma / 2 * np.sin(phase / 2) * np.tanh(
        gamma * np.cos(phase / 2) / (2 * kt))


N_ALL = 2 * SITES

# End-site weight from numerical zero modes of uncoupled chains.
for mu, delta in ((MU, DELTA), (1.2e-3, 0.9e-3), (0.0, HOP)):
    _, modes = junction(0.0, 0.0, mu=mu, delta=delta)
    zero = modes[:, N_ALL - 2:N_ALL + 2]
    measured = np.sum(abs(zero[SITES])**2 + abs(zero[SITES + N_ALL])**2)
    assert abs(measured - end_weight(mu, delta)) < 1e-8
    roots = np.roots([HOP + delta, mu, HOP - delta])
    assert np.all(abs(roots) < 1)

weight = end_weight(MU, DELTA)
gamma = LINK * weight
decay = max(abs(np.roots([HOP + DELTA, MU, HOP - DELTA])))
k = np.linspace(0, np.pi, 20001)
gap = np.min(np.hypot(2 * HOP * np.cos(k) + MU, 2 * DELTA * np.sin(k)))
isolated, _ = junction(0.0, 0.0)
assert gap * (1 - 1e-6) < isolated[N_ALL + 2] < 1.05 * gap
assert gamma < 0.2 * gap and KT_WARM < 0.2 * gap

# Follow one bound eigenvector by overlap; the grid avoids the crossing itself.
STEPS = 84
phases = np.pi / 2 + np.arange(STEPS + 1) * np.pi / 21
followed_energy, followed_current = [], []
previous = None
for phase in phases:
    energies, vectors = junction(phase, LINK)
    index = N_ALL + 1
    if previous is not None:
        choices = (N_ALL - 2, N_ALL + 1)
        overlaps = [abs(np.vdot(previous, vectors[:, i])) for i in choices]
        assert max(overlaps) > 0.9
        index = choices[int(np.argmax(overlaps))]
    filling = parity_averaged_filling(energies)
    filling[index] = 0.0                       # followed mode stays empty
    filling[2 * N_ALL - 1 - index] = 1.0       # its particle-hole partner
    followed_energy.append(energies[index])
    followed_current.append(link_current(vectors, filling, LINK))
    previous = vectors[:, index]
followed_energy = np.array(followed_energy)
followed_current = np.array(followed_current)
level_error = np.max(abs(followed_energy - gamma * np.cos(phases / 2))) / gamma
assert level_error < 0.01
assert abs(followed_energy[-1] - followed_energy[0]) < 1e-8 * gamma
assert abs(followed_current[-1] - followed_current[0]) < 1e-8 * gamma
half_difference = (followed_current[:42] - followed_current[42:84]) / 2
expected = gamma / 2 * np.sin(phases[:42] / 2)
assert np.max(abs(half_difference - expected)) < 0.02 * gamma / 2

# Order in w of the relative level correction and of the continuum current.
deviation = []
for link in (LINK, LINK / 2):
    level = junction(2 * np.pi / 3, link)[0][N_ALL + 1]
    deviation.append(level / (link * weight * np.cos(np.pi / 3)) - 1)
level_ratio = deviation[0] / deviation[1]
assert 3.5 < level_ratio < 4.5
background = continuum_current(np.pi / 2, LINK)
background_ratio = background / continuum_current(np.pi / 2, LINK / 2)
assert 3.8 < background_ratio < 4.2

# Equilibrium current of the bound level, and its high-temperature form.
for kt in (KT_COLD, KT_WARM):
    for phase in (0.5 * np.pi, 0.9 * np.pi, 1.5 * np.pi):
        bound = (equilibrium_current(phase, LINK, kt)
                 - continuum_current(phase, LINK))
        # evaluating the formula one turn later tests its 2 pi periodicity
        target = equilibrium_formula(phase + 2 * np.pi, gamma, kt)
        assert abs(bound - target) < 0.02 * gamma / 2
small_link, kt_high = 0.01 * HOP, 0.05 * HOP
bound = (equilibrium_current(np.pi / 2, small_link, kt_high)
         - continuum_current(np.pi / 2, small_link))
high_form = (small_link * weight)**2 / (8 * kt_high)
assert abs(bound / high_form - 1) < 0.01

# Short chains: the overlap of the end modes survives at phi = pi.
short = 6
split_short = junction(0.0, 0.0, sites=short)[0][2 * short]
at_pi = junction(np.pi, 0.01 * HOP, sites=short)[0][2 * short:2 * short + 2]
assert np.all(abs(at_pi / split_short - 1) < 0.05)
split_longer = junction(0.0, 0.0, sites=12)[0][24]
assert split_longer < 0.1 * split_short

# Many-body check, 3 + 3 sites, mu = 0, Delta = t = 1, phase in the link.
lower, sign, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
c = [reduce(np.kron, [sign] * j + [lower] + [one] * (5 - j)).astype(complex)
     for j in range(6)]
total_parity = reduce(np.kron, [sign] * 6)
outer = 1j * (c[0] + c[0].conj().T) @ (-1j * (c[5] - c[5].conj().T))
junction_parity = total_parity @ outer
identity = np.eye(64)
MB_LINK, MB_KT = 0.1, 0.05
chains = np.zeros((64, 64), dtype=complex)
for j in (0, 1, 3, 4):
    bond = -c[j].conj().T @ c[j + 1] + c[j] @ c[j + 1]
    chains += bond + bond.conj().T


def many_body(phase):
    hop = MB_LINK * np.exp(1j * phase / 2) * c[2].conj().T @ c[3]
    return chains - hop - hop.conj().T, -1j * (hop - hop.conj().T)


def thermal_current(phase, projector):
    hamiltonian, flow = many_body(phase)
    energy, states = np.linalg.eigh(hamiltonian)
    boltzmann = np.exp(-(energy - energy[0]) / MB_KT)
    density = (states * boltzmann) @ states.conj().T @ projector
    return (np.trace(density @ flow) / np.trace(density)).real


shift = 20.0
for phase in np.linspace(0, 4 * np.pi, 17):
    hamiltonian, _ = many_body(phase)
    commutator = hamiltonian @ junction_parity - junction_parity @ hamiltonian
    assert np.max(abs(commutator)) < 1e-12
    lowest = [np.linalg.eigvalsh(hamiltonian - s * shift * junction_parity)[0]
              for s in (1, -1)]
    excitation = lowest[0] - lowest[1]
    assert abs(excitation - MB_LINK * np.cos(phase / 2)) < 5e-3 * MB_LINK

angle = np.pi / 2
free = thermal_current(angle, identity)
free_next = thermal_current(angle + 2 * np.pi, identity)
even_total = thermal_current(angle, (identity + total_parity) / 2)
fixed = thermal_current(angle, (identity - junction_parity) / 2)
fixed_next = thermal_current(angle + 2 * np.pi,
                             (identity - junction_parity) / 2)
assert abs(free - free_next) < 1e-10
assert abs(free - even_total) < 1e-10
mb_target = MB_LINK / 2 * np.sin(angle / 2)
assert abs((fixed - fixed_next) / 2 / mb_target - 1) < 0.01

print(f"hopping t = {HOP:.2e} eV")
print(f"pairing Delta = {DELTA:.2e} eV")
print(f"chemical potential mu = {MU:.2e} eV")
print(f"link hopping w = {LINK:.2e} eV")
print(f"sites per chain = {SITES}")
print(f"end-mode decay factor per site = {decay:.4f}")
print(f"end-site weight u1^2 = {weight:.5f}")
print(f"bulk gap = {gap:.4e} eV")
print(f"Gamma = {gamma:.4e} eV = {gamma / HARTREE:.4e} hartree")
print(f"fixed-parity amplitude Gamma/2 = {gamma / 2 * NANOAMP:.3f} nA")
print(f"largest level error / Gamma = {level_error:.2e}")
print(f"relative level correction ratio, w against w/2 = {level_ratio:.3f}")
print(f"continuum current at pi/2 = {background * NANOAMP:.4f} nA")
print(f"continuum ratio, w against w/2 = {background_ratio:.3f}")
print("Followed bound level (eV): phi/pi, full, formula")
for i in (0, 21, 42, 63):
    print(f"  {phases[i] / np.pi:.1f}  {followed_energy[i]: .4e}"
          f"  {gamma * np.cos(phases[i] / 2): .4e}")
print("Current at P = -1 (nA): phi/pi, full, formula")
for i in (0, 21, 42, 63):
    print(f"  {phases[i] / np.pi:.1f}  {followed_current[i] * NANOAMP: .3f}"
          f"  {gamma / 2 * np.sin(phases[i] / 2) * NANOAMP: .3f}")
for kt in (KT_COLD, KT_WARM):
    print(f"Equilibrium, kT = {kt:.1e} eV (nA): phi/pi, full, formula")
    for i in (0, 21, 42, 63):
        full = equilibrium_current(phases[i], LINK, kt) * NANOAMP
        form = equilibrium_formula(phases[i], gamma, kt) * NANOAMP
        print(f"  {phases[i] / np.pi:.1f}  {full: .3f}  {form: .3f}")
fine = np.linspace(0, np.pi, 20001)
curve = equilibrium_formula(fine, gamma, KT_COLD)
top = int(np.argmax(curve))
print(f"cold formula maximum = {curve[top] * NANOAMP:.3f} nA")
print(f"cold formula maximum at phi/pi = {fine[top] / np.pi:.3f}")
print(f"end-mode splitting, 6 sites = {split_short:.3e} eV")
print(f"end-mode splitting, 12 sites = {split_longer:.3e} eV")
print(f"6 sites, w = {0.01 * HOP:.1e} eV, levels at phi = pi:")
print(f"  {at_pi[0]:.3e} and {at_pi[1]:.3e} eV")
print("Many-body 3+3 sites, t = Delta = 1, mu = 0, currents in t:")
print(f"  w = {MB_LINK:.2f} t, kT = {MB_KT:.2f} t")
print(f"  P = -1: {fixed:.5f} at pi/2, {fixed_next:.5f} at 5pi/2")
print(f"  P free: {free:.5f} at pi/2, {free_next:.5f} at 5pi/2")
print(f"  even total parity, P free: {even_total:.5f} at pi/2")
print("all tests passed")
```

It prints:

```
hopping t = 1.00e-03 eV
pairing Delta = 6.00e-04 eV
chemical potential mu = 5.00e-04 eV
link hopping w = 1.00e-04 eV
sites per chain = 30
end-mode decay factor per site = 0.5000
end-site weight u1^2 = 0.87891
bulk gap = 1.1399e-03 eV
Gamma = 8.7891e-05 eV = 3.2299e-06 hartree
fixed-parity amplitude Gamma/2 = 10.697 nA
largest level error / Gamma = 1.34e-03
relative level correction ratio, w against w/2 = 3.999
continuum current at pi/2 = -0.4549 nA
continuum ratio, w against w/2 = 3.997
Followed bound level (eV): phi/pi, full, formula
  0.5   6.2038e-05   6.2148e-05
  1.5  -6.2038e-05  -6.2148e-05
  2.5  -6.2038e-05  -6.2148e-05
  3.5   6.2038e-05   6.2148e-05
Current at P = -1 (nA): phi/pi, full, formula
  0.5   7.120   7.564
  1.5   8.030   7.564
  2.5  -8.030  -7.564
  3.5  -7.120  -7.564
Equilibrium, kT = 1.0e-05 eV (nA): phi/pi, full, formula
  0.5   7.090   7.534
  1.5  -7.090  -7.534
  2.5   7.090   7.534
  3.5  -7.090  -7.534
Equilibrium, kT = 1.0e-04 eV (nA): phi/pi, full, formula
  0.5   1.822   2.278
  1.5  -1.822  -2.278
  2.5   1.822   2.278
  3.5  -1.822  -2.278
cold formula maximum = 9.239 nA
cold formula maximum at phi/pi = 0.733
end-mode splitting, 6 sites = 1.408e-05 eV
end-mode splitting, 12 sites = 1.983e-07 eV
6 sites, w = 1.0e-05 eV, levels at phi = pi:
  1.383e-05 and 1.433e-05 eV
Many-body 3+3 sites, t = Delta = 1, mu = 0, currents in t:
  w = 0.10 t, kT = 0.05 t
  P = -1: 0.03353 at pi/2, -0.03727 at 5pi/2
  P free: 0.01966 at pi/2, 0.01966 at 5pi/2
  even total parity, P free: 0.01966 at pi/2
all tests passed
```
